# How Gaussian Spacing Variation Raises the Mean Weibull Hazard of Low-k Lines: verification in Python

```python
# RESULT UNDER TEST
# Spacing scatter multiplies the mean Weibull hazard of a dielectric line by
# M = <exp(A*(1/(1+u*z)-1))>, approximately exp((A*u)**2/2).
# z: standard normal, cut off well before the spacing reaches zero
# u = s/d: standard deviation of spacing over mean spacing
# A = b*gamma*E: Weibull slope * field acceleration * nominal field
# Segment life scale: eta = eta0*exp(-gamma*E_local), E_local = V/spacing.
# The line fails at its first segment failure; segments are independent.
import numpy as np
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.stats import norm


def true_field(g):
    """Local field over nominal field; g is local spacing over d."""
    return 1.0 / g


def linear_field(g):
    return 2.0 - g


def root_field(g):
    return g ** -0.5


def gaussian_mean(function, cut=8.0):
    z = np.linspace(-cut, cut, 20001)
    weight = np.exp(-z * z / 2)
    return simpson(weight * function(z), x=z) / simpson(weight, x=z)


def mean_factor(A, u, field=true_field, cut=8.0):
    return gaussian_mean(lambda z: np.exp(A * (field(1 + u * z) - 1)), cut)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Rough example values
d_nm, s_nm = 20.0, 0.8
gamma, b = 4.0, 1.2             # cm/MV, dimensionless
V_test, V_use = 10.0, 1.0       # V
segment_nm, comb_cm = 50.0, 1.0
u = s_nm / d_nm
E_test = 10 * V_test / d_nm     # 1 V/nm = 10 MV/cm
E_use = 10 * V_use / d_nm
A, A_use = b * gamma * E_test, b * gamma * E_use
a = A * u
N = comb_cm * 1e7 / segment_nm

# Linearised field, with and without a tight cutoff
M_simple = np.exp(a * a / 2)
M_linear = mean_factor(A, u, linear_field)
assert abs(M_linear / M_simple - 1) < 1e-8
cut3_formula = (norm.cdf(3 + a) + norm.cdf(3 - a) - 1) / (2 * norm.cdf(3) - 1)
cut3_direct = mean_factor(A, u, linear_field, 3.0) / M_simple
assert abs(cut3_direct / cut3_formula - 1) < 1e-8

# True field and its small-scatter series
M_true = mean_factor(A, u)
M_use = mean_factor(A_use, u)


def second_order(A_value, u_value):
    return u_value**2 * (A_value**2 / 2 + A_value)


def fourth_order(A_value, u_value):
    return u_value**4 * (A_value**3 + 4 * A_value**2 + 3 * A_value)


u_small = 0.004
for A_check in (A_use, A):
    remainder = np.log(mean_factor(A_check, u_small))
    remainder -= second_order(A_check, u_small)
    assert abs(remainder / fourth_order(A_check, u_small) - 1) < 0.02
series_test = second_order(A, u) + fourth_order(A, u)
assert abs(np.log(M_true) - series_test) < 0.015  # omitted sixth order

# Peak, valley and divergence of the true-field integrand
def count_stationary(w):
    x = np.linspace(-0.99, 0.5, 200001)
    slope = np.diff(w / (1 + x) - x * x / 2)
    return np.count_nonzero(slope[1:] * slope[:-1] < 0)


assert count_stationary(4 / 27 - 0.005) == 2
assert count_stationary(4 / 27 + 0.005) == 0
w = A * u * u


def stationary(x):
    return -x * (1 + x)**2 - w


peak = brentq(stationary, -1 / 3, 0)
valley = brentq(stationary, -0.99, -1 / 3)
assert abs(mean_factor(A, u, cut=15.0) / M_true - 1) < 1e-8


def log_integrand(g):
    return A * (1 / g - 1) - (g - 1)**2 / (2 * u * u)


assert log_integrand(0.01) > log_integrand(0.02) > 0
assert log_integrand(1 + valley) < log_integrand(1 + peak)

# Weakest-link simulation using segment lifetimes
rng = np.random.default_rng(7)
segments, chips_per_batch = 400, 1000
first_failures = []
for batch in range(20):
    z = rng.standard_normal((chips_per_batch, segments))
    local_E = E_test / (1 + u * z)
    eta = np.exp(-gamma * (local_E - E_test))
    first_failures.append((eta * rng.weibull(b, z.shape)).min(axis=1))
first_failures = np.concatenate(first_failures)
M_simulated = 1 / (segments * np.mean(first_failures**b))
b_simulated = np.pi / (np.sqrt(6) * np.std(np.log(first_failures)))
# About 0.7 % sampling error and 0.6 % finite-segment bias
assert abs(M_simulated / M_true - 1) < 0.03
assert abs(b_simulated / b - 1) < 0.04

# Apparent acceleration and tangent extrapolation
def log_life(E, field):
    return -gamma * E - np.log(mean_factor(b * gamma * E, u, field)) / b


def extrapolation(field):
    h = 1e-3
    slope = -(log_life(E_test + h, field)
              - log_life(E_test - h, field)) / (2 * h)
    predicted = log_life(E_test, field) + slope * (E_test - E_use)
    return slope, predicted - log_life(E_use, field)


gamma_linear, excess_linear = extrapolation(linear_field)
gamma_true, excess_true = extrapolation(true_field)
gamma_formula = gamma * (1 + A * u * u)
excess_formula = b * gamma**2 * u**2 * (E_test - E_use)**2 / 2
assert abs(gamma_linear / gamma_formula - 1) < 1e-6
assert abs(excess_linear / excess_formula - 1) < 1e-5

# Chip-to-chip scatter: population hazard from the survival function
def population_hazard(tau, field):
    def log_survival(value):
        return np.log(gaussian_mean(lambda z: np.exp(
            -value * np.exp(A * (field(1 + u * z) - 1)))))
    h = 1e-4
    return -(log_survival(tau + h) - log_survival(tau - h)) / (2 * h)


tau = 1e-3
early_ratio = population_hazard(tau, linear_field) / M_linear
early_slope = (1 - early_ratio) / (M_linear * tau)
assert abs(early_slope / (np.exp(a * a) - 1) - 1) < 0.03
late_ratio = population_hazard(1 / M_true, true_field) / M_true
assert late_ratio < early_ratio < 1

# Relative variance of segment hazard and scatter of the line hazard
variance = mean_factor(2 * A, u, linear_field) / M_linear**2 - 1
assert abs(variance / (np.exp(a * a) - 1) - 1) < 1e-7
true_variance = mean_factor(2 * A, u) / M_true**2 - 1
line_scatter = np.sqrt(true_variance / N)

# Weibull slope proportional to local spacing, evaluated at the time when
# the nominal cumulative hazard of a segment is 1/N; the result depends on
# the segment length chosen
log_time = -np.log(N) / b


def hazard_variable_slope(z):
    g = 1 + u * z
    return np.exp(b * g * (log_time + gamma * E_test * (1 / g - 1)))


slope_exponent = np.log(N * gaussian_mean(hazard_variable_slope))
assert abs(slope_exponent - (A + np.log(N))**2 * u**2 / 2) < 1e-7

# Square-root-field law with the same local slope at the test field
M_root = mean_factor(2 * A, u, root_field)
M_root_use = mean_factor(2 * A * np.sqrt(E_use / E_test), u, root_field)

# First-order potential below a wavy electrode; lengths in d, potential in V
# The wave number is the reciprocal of the segment length; shorter waves
# give a larger multiplier at the wavy edge
kd = d_nm / segment_nm


def potential(x, y, amplitude):
    return y - amplitude * np.cos(kd * x) * np.sinh(kd * y) / np.sinh(kd)


def boundary_error(amplitude):
    return potential(0, 1 + amplitude, amplitude) - 1


h = 1e-3
laplacian = (potential(0.3 + h, 0.6, u) + potential(0.3 - h, 0.6, u)
             + potential(0.3, 0.6 + h, u) + potential(0.3, 0.6 - h, u)
             - 4 * potential(0.3, 0.6, u)) / h**2
assert abs(laplacian) < 1e-7
assert abs(boundary_error(0.002) / boundary_error(0.001) - 4) < 0.02
small = 1e-4
edge_field = (potential(0, 1 + small + h, small)
              - potential(0, 1 + small - h, small)) / (2 * h)
crowding = kd / np.tanh(kd)
assert abs((1 - edge_field) / small / crowding - 1) < 1e-3

# Assumed inverse-temperature dependence of gamma
T_test, T_use = 398.0, 373.0
temperature_exponent = (a * T_test / T_use)**2 / 2

print("ROUGH INPUTS")
show("Mean spacing d", d_nm, "nm")
show("Spacing standard deviation s", s_nm, "nm")
show("Relative spacing deviation u", u)
show("Field acceleration gamma", gamma, "cm/MV")
show("Weibull slope b", b)
show("Test voltage", V_test, "V")
show("Use voltage", V_use, "V")
show("Nominal test field", E_test, "MV/cm")
show("Nominal use field", E_use, "MV/cm")
show("Comb length", comb_cm, "cm")
show("Segment length", segment_nm, "nm")
show("Number of segments N", N)
print("MEAN HAZARD")
show("A at test", A)
show("A*u at test", a)
show("Simple exponent at test", a * a / 2)
show("Simple hazard factor at test", M_simple)
show("Second-order log factor at test", second_order(A, u))
show("Fourth-order addition at test", fourth_order(A, u))
show("True-field log factor at test", np.log(M_true))
show("True-field hazard factor at test", M_true)
show("Simple factor error at test", 100 * (M_simple / M_true - 1), "%")
show("Simulated hazard factor", M_simulated)
show("Simulated Weibull slope", b_simulated)
show("A at use", A_use)
show("Simple exponent at use", (A_use * u)**2 / 2)
show("Second-order log factor at use", second_order(A_use, u))
show("True-field log factor at use", np.log(M_use))
print("CUTOFF AND LIFE")
show("A*u^2 at test", w)
show("Limit of A*u^2 for separate peak", 4 / 27)
show("Spacing at integrand peak", d_nm * (1 + peak), "nm")
show("Spacing at integrand valley", d_nm * (1 + valley), "nm")
show("3-sigma cutoff multiplier, linear field", cut3_direct)
show("Life multiplier at test, simple", M_simple**(-1 / b))
show("Life multiplier at test, true field", M_true**(-1 / b))
show("Apparent gamma, linear field", gamma_linear, "cm/MV")
show("Apparent gamma, true field", gamma_true, "cm/MV")
show("Extrapolated/actual use life, linear", np.exp(excess_linear))
show("Extrapolated/actual use life, true", np.exp(excess_true))
print("NEGLECTED EFFECTS")
show("Chip-to-chip/mean hazard at mean H=1", late_ratio)
show("Relative line-hazard scatter", 100 * line_scatter, "%")
show("Exponent if b follows spacing", slope_exponent)
show("Log factor at test, root-field law", np.log(M_root))
show("Log factor at use, root-field law", np.log(M_root_use))
show("Wavy-edge field-variation multiplier", crowding)
show("Simple exponent with wavy-edge field", (crowding * a)**2 / 2)
show("Reference temperature", T_test, "K")
show("Lower temperature", T_use, "K")
show("Test-field exponent at lower temperature", temperature_exponent)
show("Local field at 3-sigma narrow spot", E_test / (1 - 3 * u), "MV/cm")
print("success")
```

Output:

```
ROUGH INPUTS
Mean spacing d: 20 nm
Spacing standard deviation s: 0.8 nm
Relative spacing deviation u: 0.04
Field acceleration gamma: 4 cm/MV
Weibull slope b: 1.2
Test voltage: 10 V
Use voltage: 1 V
Nominal test field: 5 MV/cm
Nominal use field: 0.5 MV/cm
Comb length: 1 cm
Segment length: 50 nm
Number of segments N: 2e+05
MEAN HAZARD
A at test: 24
A*u at test: 0.96
Simple exponent at test: 0.4608
Simple hazard factor at test: 1.585
Second-order log factor at test: 0.4992
Fourth-order addition at test: 0.04147
True-field log factor at test: 0.5469
True-field hazard factor at test: 1.728
Simple factor error at test: -8.253 %
Simulated hazard factor: 1.718
Simulated Weibull slope: 1.201
A at use: 2.4
Simple exponent at use: 0.004608
Second-order log factor at use: 0.008448
True-field log factor at use: 0.008563
CUTOFF AND LIFE
A*u^2 at test: 0.0384
Limit of A*u^2 for separate peak: 0.1481
Spacing at integrand peak: 19.16 nm
Spacing at integrand valley: 4.444 nm
3-sigma cutoff multiplier, linear field: 0.9819
Life multiplier at test, simple: 0.6811
Life multiplier at test, true field: 0.634
Apparent gamma, linear field: 4.154 cm/MV
Apparent gamma, true field: 4.184 cm/MV
Extrapolated/actual use life, linear: 1.365
Extrapolated/actual use life, true: 1.46
NEGLECTED EFFECTS
Chip-to-chip/mean hazard at mean H=1: 0.4995
Relative line-hazard scatter: 0.3509 %
Exponent if b follows spacing: 1.049
Log factor at test, root-field law: 0.5232
Log factor at use, root-field law: 0.05646
Wavy-edge field-variation multiplier: 1.053
Simple exponent with wavy-edge field: 0.5107
Reference temperature: 398 K
Lower temperature: 373 K
Test-field exponent at lower temperature: 0.5246
Local field at 3-sigma narrow spot: 5.682 MV/cm
success
```
